Dear colleague,

My first calculation below of the bias window for Ar⁺ on HfN is **wrong**: it takes the applied bias for the ion energy.

**Premises.** Potentials are measured from the grounded wall. The plasma is at $V_p$ and the film surface at $-U$, where $U$ is your bias. An ion of charge $e$ leaves the plasma at rest and crosses a static sheath without collisions. Its $n$ identical atoms, each of mass $m$, share its energy $E$ equally and strike independently, their binding ignored. Each makes one elastic, nonrelativistic collision, without earlier loss, with a free film atom of mass $M$ at rest. Displacement requires a transfer of at least $E_d$, equal to $E_s$ at the surface and $E_b$ in the bulk. Inside the window, surface atoms can move and bulk atoms cannot.

I count Hf recoils alone, with $n=1$, $m$ = 39.95 amu and $M$ = 178.49 amu. I assume $E_s$ = 15 eV, $E_b$ = 30 eV and $V_p$ = 20 V, so the results belong to this model of HfN.

**The wrong attempt.** A projectile of speed $u$ sends the target off with speed $w$ at angle $\theta$ to the incoming direction. With the projectile's final momentum fixed by momentum conservation, energy conservation reads

$$\frac{m^2u^2-2mMuw\cos\theta+M^2w^2}{2m}+\frac{Mw^2}{2}=\frac{mu^2}{2},$$

so $w=2mu\cos\theta/(m+M)$. The transfer $Mw^2/2$ is greatest head-on, where, with $mu^2/2=E/n$, it is

$$T=\frac{\gamma E}{n},\qquad \gamma=\frac{4mM}{(m+M)^2}.\tag{1}$$

Setting $T=E_d$ gives the threshold

$$E_{\rm th}=nE_d\frac{(m+M)^2}{4mM}.\tag{2}$$

Here $\gamma$ = 0.598, and the surface and bulk thresholds are 25.1 and 50.2 eV. I now put

$$E=eU\qquad\text{(wrong)}\tag{3}$$

and obtain the wrong window, 25.1 to 50.2 V, with its centre at 37.6 V.

**The symptom.** Ground the film. Equation (3) says that ions arrive with no energy, although they have fallen through 20 V. Now hold the film at the plasma potential, $U=-V_p$. The ions gain nothing, yet (3) assigns them a negative kinetic energy.

**The faulty line.** Equations (1) and (2) follow from the conservation laws and stand. Equation (3) uses the potential drop from wall to film, but the ion starts in the plasma.

**The mended derivation.** Along a path from the plasma at $x=0$ to the film at $x=d$, the potential $\phi(x)$ gives the ion the energy

$$E=-e\int_0^d\frac{d\phi}{dx}\,dx=e(V_p+U).\tag{4}$$

This yields $eV_p$ for a grounded film and zero at $U=-V_p$, which removes both symptoms. Inserting (4) into (1) and requiring $E_s\le T<E_b$ gives

$$\boxed{\frac{nE_s}{e\gamma}-V_p\le U<\frac{nE_b}{e\gamma}-V_p.}$$

**The size of the error.**

| Bias | Wrong (V) | Mended (V) |
|---|---|---|
| Lower edge | 25.1 | 5.1 |
| Upper edge | 50.2 | 30.2 |

Both wrong edges are too high by $V_p$. The width, $n(E_b-E_s)/(e\gamma)$ = 25.1 V, is unchanged, so checking it would not reveal the slip.

At any bias at which the ions reach the film, which requires $U\ge -V_p$, (3) understates the head-on transfer by $\gamma eV_p/n$ = 12.0 eV. At the centre of the wrong window you would expect 22.5 eV, whereas an Hf atom receives up to 34.5 eV, above the bulk threshold $E_b$. In all, 80% of the wrong window permits bulk displacement. To rearrange surface Hf without displacing bulk Hf in this model, set your bias between 5.1 and 30.2 V.